# Infrequent Metadynamics on a Double Well: Rate, Poisson Test and Deposition Error: test program

```python
# Infrequent metadynamics on V(x)=V0((x/a)^2-1)^2, overdamped, start -a, absorbed at +a.
# U: bias, W=V+U, S=int exp(beta U)dt rescaled time, T0 unbiased mean first-passage time,
# Z(y)=int^y exp(-beta V), g_U(x)=(1/D) int_x^a exp(beta W) Z dy.
# Results under test: frozen bias <S>=g_U(-a); adaptive bias <S>=T0+<sum Delta>, with
# Delta the jump of g_U at the walker when a hill is added; eps=<sum Delta>/T0 follows a
# quasi-static theory for slow deposition (period tau); KS test with fitted mean.
# Simulated process: lattice walk, propose +-1, accept 1/(1+exp(beta dW)), dt=dx^2/(4D).
# Units: eV, angstrom, ps.
import numpy as np
from scipy import constants as sc, stats
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(20240611)
V0, a, temp, D, h0, sigma, gamma = 0.25, 1.0, 300.0, 0.1, 0.01, 0.125, 10.0
kT = sc.k * temp / sc.e
beta = 1 / kT
dx = a / 16
dt = dx**2 / (4 * D)
M, i0, N = 44, 12, 500
x = -1.75 * a + dx * np.arange(M + 1)
pot = lambda y: V0 * ((y / a)**2 - 1)**2
gauss = lambda y, c, s: np.exp(-(y - c)**2 / (2 * s * s))
V = pot(x)
Zlat = np.cumsum(np.exp(-beta * V))[:M]
hill = gauss(x[None, :], x[:, None], sigma)

def acceptance(U):
    E = np.exp(beta * (V + U))
    pair = E[:, 1:] + E[:, :-1]
    acc = np.zeros(U.shape + (2,))
    acc[:, 1:, 0] = E[:, 1:] / pair
    acc[:, :-1, 1] = E[:, :-1] / pair
    acc[:, M, :] = 0
    return acc

def g_lattice(U):
    E = np.exp(beta * (V + U))
    edge = 2 * dt * (E[:, 1:] + E[:, :-1]) * Zlat
    return np.cumsum(edge[:, ::-1], axis=1)[:, ::-1]

def mean_S_linear_solve(U):
    p = 0.5 * acceptance(U[None, :])[0]
    L = -np.diag(p[:M].sum(1)) + np.diag(p[:M - 1, 1], 1) + np.diag(p[1:M, 0], -1)
    return np.linalg.solve(L, -dt * np.exp(beta * U[:M]))[i0]

def mean_S_continuum(bias):
    y = np.linspace(-3 * a, a, 40001)
    Z = cumulative_trapezoid(np.exp(-beta * pot(y)), y, initial=0)
    m = y >= -a - 1e-9
    return trapezoid((np.exp(beta * (pot(y) + bias(y))) * Z)[m], y[m]) / D

def spectrum(U, rescaled_clock):
    E = np.exp(beta * (V + U))
    c = 1 / (2 * (E[1:] + E[:-1]))
    mu = np.exp(-beta * V[:M]) if rescaled_clock else 1 / E[:M]
    diag = (c + np.concatenate(([0.0], c[:-1]))) / (dt * mu)
    lam, vec = eigh_tridiagonal(diag, -c[:-1] / (dt * np.sqrt(mu[1:] * mu[:-1])))
    return lam, vec, np.sqrt(mu)

def exact_law(U):
    lam, vec, root = spectrum(U, True)
    amp = vec[i0] / root[i0] * (vec.T @ root)
    mean = np.sum(amp / lam)
    t = mean * np.logspace(-6, 1, 1500)
    surv = np.exp(-np.outer(t, lam)) @ amp
    return mean, np.max(np.abs(surv - np.exp(-t / mean))), lam

def ks_stat(s, fit=True):
    s = np.sort(np.atleast_2d(s), axis=1)
    n = s.shape[1]
    F = 1 - np.exp(-s / (s.mean(1, keepdims=True) if fit else 1.0))
    k = np.arange(1, n + 1) / n
    return np.maximum((k - F).max(1), (F - k + 1 / n).max(1))

def simulate(pace):
    S, jump, real, hills = np.zeros(N), np.zeros(N), np.zeros(N), np.zeros(N)
    ids, pos, U = np.arange(N), np.full(N, i0), np.zeros((N, M + 1))
    for _ in range(5000):
        n = ids.size
        base = np.arange(n) * (M + 1)
        flat = acceptance(U).ravel()
        boost = np.exp(beta * U)
        boost[:, M] = 0
        boost = boost.ravel()
        idx = 2 * (base + pos)
        left = pace
        while left > 0:
            L = min(256, left)
            left -= L
            u = 2 * rng.random((L, n))
            bit = (u >= 1).astype(np.int64)
            u -= bit
            step = 4 * bit - 2
            path = np.empty((L, n), np.int64)
            for row, ur, br, sr in zip(path, u, bit, step):
                row[:] = idx
                idx += sr * (ur < flat.take(idx + br))
            site = path >> 1
            S[ids] += dt * boost.take(site).sum(0)
            real[ids] += dt * ((site - base) != M).sum(0)
        pos = (idx >> 1) - base
        alive = pos < M
        ids, pos, U = ids[alive], pos[alive], U[alive]
        if ids.size == 0:
            return S, jump, real, hills
        r = np.arange(ids.size)
        old = g_lattice(U)[r, pos]
        U = U + (h0 * np.exp(-beta * U[r, pos] / (gamma - 1)))[:, None] * hill[pos]
        jump[ids] += g_lattice(U)[r, pos] - old
        hills[ids] += 1
    raise AssertionError("hill budget reached")

def quasi_static(tau, T0):
    U, P, eps = np.zeros(M + 1), 1.0, 0.0
    while P > 1e-6:
        lam, vec, root = spectrum(U, False)
        rho = np.abs(vec[:, 0]) * root
        rho /= rho.sum()
        P *= np.exp(-lam[0] * tau)
        add = (h0 * np.exp(-beta * U[:M] / (gamma - 1)))[:, None] * hill[:M]
        delta = np.diag(g_lattice(U + add)) - g_lattice(U[None, :])[0]
        eps += P * (rho @ delta) / T0
        U = U + rho @ add
    return eps

print(f"V0 {V0} eV, a {a} A, T {temp:.0f} K, D {D} A^2/ps, runs per tau {N}")
print(f"h0 {h0} eV, sigma {sigma} A, gamma {gamma:.0f}, dx {dx} A, dt {dt:.6f} ps")
print(f"kT {kT:.6f} eV, beta*V0 {beta*V0:.4f}, beta*h0 {beta*h0:.4f}")

# unbiased reference
zero = np.zeros(M + 1)
T_cont = mean_S_continuum(lambda y: 0 * y)
T0 = mean_S_linear_solve(zero)
T_spec, sup0, lam0 = exact_law(zero)
T_kram = 2 * np.pi * np.exp(beta * V0) * a**2 / (np.sqrt(32) * beta * V0 * D)
T_kram1 = T_kram * (1 + 3 / (8 * beta * V0))
assert abs(T0 / T_cont - 1) < 1e-3
assert abs(T_spec / T0 - 1) < 1e-6
assert abs(g_lattice(zero[None, :])[0, i0] / T0 - 1) < 1e-7
assert abs(T_kram1 / T_cont - 1) < 0.012   # next order is about 0.45/(beta V0)^2
assert abs(T_kram1 - T_cont) < 0.3 * abs(T_kram - T_cont)
assert sup0 < 5e-3 and abs(lam0[0] * T0 - 1) < 5e-3
au_time = sc.physical_constants["atomic unit of time"][0]
print(f"T0 quadrature {T_cont:.1f} ps, T0 lattice solve {T0:.1f} ps")
print(f"T0 {T0*1e-12/au_time:.4e} a.u. of time, rate 1/T0 {1e3/T0:.5f} 1/ns")
print(f"Kramers {T_kram:.1f} ps, with first correction {T_kram1:.1f} ps")
print(f"lambda1*T0 {lam0[0]*T0:.5f}, lambda2/lambda1 {lam0[1]/lam0[0]:.3e}")
print(f"unbiased sup|survival-exponential| {sup0:.2e}")

# frozen biases
well = lambda y: 0.10 * gauss(y, -a, 0.15)
both = lambda y: well(y) + 0.03 * gauss(y, 0.0, 0.15)
print("frozen bias: 0.10 eV at -a; optional 0.03 eV at 0; widths 0.15 A")
ratios = []
for name, bias in (("well", well), ("well+barrier", both)):
    U = bias(x)
    cont, solve = mean_S_continuum(bias), mean_S_linear_solve(U)
    spec, sup, _ = exact_law(U)
    assert abs(solve / cont - 1) < 2e-3 and abs(spec / solve - 1) < 1e-6
    assert abs(g_lattice(U[None, :])[0, i0] / solve - 1) < 1e-7
    assert sup < 0.01
    ratios.append(solve / T0)
    print(f"{name}: <S>/T0 formula {cont/T_cont:.4f}, solve {solve/T0:.4f}, sup-exp {sup:.2e}")
assert abs(ratios[0] - 1) < 0.01 and ratios[1] > 1.5
yy = np.linspace(-3 * a, 0, 30001)
alpha = trapezoid(np.exp(-beta * pot(yy)), yy) / trapezoid(np.exp(-beta * (pot(yy) + well(yy))), yy)
lam_ratio = spectrum(well(x), False)[0][0] / lam0[0]
assert abs(lam_ratio / alpha - 1) < 0.02
print(f"well bias: alpha {alpha:.3f}, escape-rate ratio from eigenvalues {lam_ratio:.3f}")

# KS calibration
sample = rng.exponential(size=(4000, N))
null = ks_stat(sample)
assert abs(null[0] - stats.kstest(sample[0], "expon", args=(0, sample[0].mean())).statistic) < 1e-12
crit_table, crit_fit = stats.kstwo.ppf(0.95, N), np.quantile(null, 0.95)
rej_known = np.mean(ks_stat(sample, fit=False) > crit_table)
rej_naive = np.mean(null > crit_table)
rej_cal = np.mean(ks_stat(7.0 * rng.exponential(size=(4000, N))) > crit_fit)
assert abs(rej_known - 0.05) < 0.014 and rej_naive < 0.02 and abs(rej_cal - 0.05) < 0.02
print(f"KS 5% critical D: tabulated {crit_table:.4f}, fitted mean {crit_fit:.4f}")
print(f"false rejections: known mean {rej_known:.4f}, naive fit {rej_naive:.4f}, calibrated {rej_cal:.4f}")

# metadynamics runs
sem = lambda v: v.std(ddof=1) / np.sqrt(v.size)
res = []
for pace in (4096, 1024, 256, 64, 16):
    tau = pace * dt
    S, jump, real, hills = simulate(pace)
    Dn = ks_stat(S)[0]
    p_cal = (1 + np.sum(null >= Dn)) / (1 + null.size)
    eps, eps_se, eps_qs = jump.mean() / T0, sem(jump) / T0, quasi_static(tau, T0)
    corrected = S - jump
    print(f"tau {tau:.4g} ps: run {real.mean():.1f} ps, hills {hills.mean():.1f}, speed-up {T0/real.mean():.1f}")
    print(f"  <S>/T0 {S.mean()/T0:.3f} +- {sem(S)/T0:.3f}, rate {1e3/S.mean():.5f} 1/ns")
    print(f"  <S-sumDelta>/T0 {corrected.mean()/T0:.3f} +- {sem(corrected)/T0:.3f}")
    print(f"  eps {eps:.4f} +- {eps_se:.4f}, quasi-static {eps_qs:.4f}, t_c {eps*tau:.3f} ps")
    print(f"  KS D {Dn:.4f}, p naive {stats.kstwo.sf(Dn, N):.2e}, p calibrated {p_cal:.4f}")
    assert abs(corrected.mean() - T0) < 4 * sem(corrected)
    res.append(dict(eps=eps, se=eps_se, qs=eps_qs, p=p_cal, m=S.mean() / T0, ms=sem(S) / T0))

for r in res[:2]:   # quasi-static theory neglects hill-to-hill fluctuations
    assert abs(r["eps"] - r["qs"]) < 0.3 * r["qs"] + 3 * r["se"]
assert all(u["eps"] < v["eps"] for u, v in zip(res, res[1:]))
assert res[0]["eps"] < 0.12 and abs(res[0]["m"] - 1) < 0.12 + 3 * res[0]["ms"]
assert res[-1]["m"] - 1 > 3 * res[-1]["ms"]
assert res[0]["p"] > 0.01 and res[-1]["p"] < 0.01
slope = np.log(res[0]["eps"] / res[1]["eps"]) / np.log(4)
slope_qs = np.log(res[0]["qs"] / res[1]["qs"]) / np.log(4)
assert -1.25 < slope < -0.5 and abs(slope - slope_qs) < 0.25
print(f"dln(eps)/dln(tau), two slowest: simulation {slope:.2f}, quasi-static {slope_qs:.2f}")
print(f"smallest calibrated p resolvable {1/(1+null.size):.5f}")
print("checks complete")
```

Printed output:

```
V0 0.25 eV, a 1.0 A, T 300 K, D 0.1 A^2/ps, runs per tau 500
h0 0.01 eV, sigma 0.125 A, gamma 10, dx 0.0625 A, dt 0.009766 ps
kT 0.025852 eV, beta*V0 9.6704, beta*h0 0.3868
T0 quadrature 19018.0 ps, T0 lattice solve 19018.0 ps
T0 7.8623e+08 a.u. of time, rate 1/T0 0.05258 1/ns
Kramers 18195.9 ps, with first correction 18901.5 ps
lambda1*T0 1.00008, lambda2/lambda1 6.356e+04
unbiased sup|survival-exponential| 8.13e-05
frozen bias: 0.10 eV at -a; optional 0.03 eV at 0; widths 0.15 A
well: <S>/T0 formula 1.0010, solve 1.0010, sup-exp 2.11e-04
well+barrier: <S>/T0 formula 2.3022, solve 2.3022, sup-exp 1.01e-04
well bias: alpha 11.714, escape-rate ratio from eigenvalues 11.716
KS 5% critical D: tabulated 0.0604, fitted mean 0.0489
false rejections: known mean 0.0490, naive fit 0.0050, calibrated 0.0478
tau 40 ps: run 1025.5 ps, hills 25.2, speed-up 18.5
  <S>/T0 1.055 +- 0.049, rate 0.04982 1/ns
  <S-sumDelta>/T0 1.022 +- 0.048
  eps 0.0332 +- 0.0020, quasi-static 0.0322, t_c 1.328 ps
  KS D 0.0364, p naive 5.10e-01, p calibrated 0.2812
tau 10 ps: run 389.3 ps, hills 38.4, speed-up 48.8
  <S>/T0 1.107 +- 0.056, rate 0.04749 1/ns
  <S-sumDelta>/T0 1.004 +- 0.052
  eps 0.1035 +- 0.0047, quasi-static 0.1023, t_c 1.035 ps
  KS D 0.0495, p naive 1.66e-01, p calibrated 0.0432
tau 2.5 ps: run 142.4 ps, hills 56.4, speed-up 133.6
  <S>/T0 1.316 +- 0.074, rate 0.03996 1/ns
  <S-sumDelta>/T0 0.986 +- 0.063
  eps 0.3298 +- 0.0127, quasi-static 0.3476, t_c 0.824 ps
  KS D 0.0794, p naive 3.44e-03, p calibrated 0.0002
tau 0.625 ps: run 51.4 ps, hills 81.7, speed-up 370.3
  <S>/T0 2.338 +- 0.186, rate 0.02249 1/ns
  <S-sumDelta>/T0 0.976 +- 0.132
  eps 1.3623 +- 0.0680, quasi-static 1.5600, t_c 0.851 ps
  KS D 0.2101, p naive 7.74e-20, p calibrated 0.0002
tau 0.1562 ps: run 18.8 ps, hills 119.9, speed-up 1010.5
  <S>/T0 7.085 +- 0.812, rate 0.00742 1/ns
  <S-sumDelta>/T0 -0.566 +- 0.465
  eps 7.6514 +- 0.5808, quasi-static 19.9699, t_c 1.196 ps
  KS D 0.3557, p naive 3.98e-57, p calibrated 0.0002
dln(eps)/dln(tau), two slowest: simulation -0.82, quasi-static -0.83
smallest calibrated p resolvable 0.00025
checks complete
```
